# The Impulse Approximation and the Compton Profile from Short-Time Dynamics: verification in Python

```python
"""
Result under test: for momentum transfer q and energy loss w = q^2/2 + q*p,
    q*S(q,w) -> J(p) = planar integral of the momentum density   (q -> infinity),
and for hydrogen 1s
    q*S = J(p) * [1 + (3p/2 - 2 arctan p)/q + O(1/q^2)],  J = 8/(3 pi (1+p^2)^3).
Symbols (Hartree atomic units): S dynamic structure factor, p momentum component
along q, k momentum of the ejected electron, tau = q*t scaled time.
The reference S is a sum over Coulomb continuum states, taken from its definition.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import spherical_jn, gammaln

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
C_LIGHT = 1.0 / const.fine_structure


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def profile(p):
    return 8.0 / (3.0 * np.pi * (1.0 + p * p) ** 3)


def first_coefficient(p):
    return 1.5 * p - 2.0 * np.arctan(p)


def hydrogen_structure_factor(q, p_values):
    """S(q,w) of hydrogen 1s from energy-normalized Coulomb partial waves."""
    omega = 0.5 * q * q + q * p_values
    k = np.sqrt(2.0 * omega - 1.0)
    r_max = 22.0
    r, weight = gauss(0.0, r_max, int((k.max() + q) * r_max / 2) + 150)
    n_k = len(k)
    eta = (-1.0 / k)[:, None]
    rho = k[:, None] * r[None, :]

    # s wave by integrating the radial equation from the known small-r form
    c0 = np.sqrt((2 * np.pi / k) / (1.0 - np.exp(-2 * np.pi / k)))
    r0 = 1e-6
    start = np.concatenate([c0 * k * (r0 - r0**2), c0 * k * (1 - 2 * r0)])

    def radial(x, y):
        return np.concatenate([y[n_k:], -(k * k + 2.0 / x) * y[:n_k]])

    sol = solve_ivp(radial, (r0, r_max), start, method="DOP853",
                    t_eval=r, rtol=1e-10, atol=1e-12)
    assert sol.success
    f0 = sol.y[:n_k]
    slope0 = sol.y[n_k:] / k[:, None]
    f1 = ((1.0 / rho + eta) * f0 - slope0) / np.sqrt(1.0 + eta**2)

    # ratios F_l/F_(l-1) by stable downward recurrence
    l_max = int(11 * q)
    top = max(int(k.max() * r_max), l_max) + 80
    ratios = np.empty((l_max + 1, n_k, len(r)))
    ratio = np.zeros_like(rho)
    for l in range(top, 0, -1):
        r_l = np.sqrt(l * l + eta**2) / l
        r_next = np.sqrt((l + 1) ** 2 + eta**2) / (l + 1)
        t_l = (2 * l + 1) / rho + eta * (1.0 / l + 1.0 / (l + 1))
        ratio = r_l / (t_l - r_next * ratio)
        if l <= l_max:
            ratios[l] = ratio

    bound = 2.0 * r * np.exp(-r) * weight
    total = (f0 @ (spherical_jn(0, q * r) * bound)) ** 2
    wave = np.where(np.abs(f0) > np.abs(f1), f0 * ratios[1], f1)
    for l in range(1, l_max + 1):
        if l > 1:
            wave = wave * ratios[l]
        total += (2 * l + 1) * (wave @ (spherical_jn(l, q * r) * bound)) ** 2
    return omega, 2.0 / (np.pi * k) * total


def peak_position(left, mid, right, step):
    """Maximum of a parabola through the logarithms at -step, 0, step."""
    a, b, c = np.log([left, mid, right])
    return 0.5 * step * (a - c) / (a - 2 * b + c)


# --- planar integral of a numerically transformed orbital, and overlap route ---
r_grid, r_w = gauss(0.0, 40.0, 700)
orbital = np.exp(-r_grid) / np.sqrt(np.pi)
for p in (0.0, 0.5, 1.0, 2.0):
    big_p, p_w = gauss(p, 20.0, 200)
    phi = np.sqrt(2 / np.pi) * (spherical_jn(0, np.outer(big_p, r_grid))
                                @ (r_grid**2 * orbital * r_w))
    planar = 2 * np.pi * np.sum(p_w * big_p * phi**2)
    timed = quad(lambda t: np.cos(p * t) * np.exp(-t) * (1 + t + t * t / 3)
                 / np.pi, 0, 50, limit=200)[0]
    assert abs(planar - profile(p)) < 1e-6
    assert abs(timed - profile(p)) < 1e-8

# --- exact hydrogen spectrum against the impulse limit and its correction ---
step = 0.05
p_all = np.array([-2.0, -1.0, -0.5, -step, 0.0, step, 0.5, 1.0, 2.0])
scaled, losses, shifts = {}, {}, {}
for q in (10.0, 20.0, 40.0):
    losses[q], s_exact = hydrogen_structure_factor(q, p_all)
    scaled[q] = q * s_exact
    shifts[q] = q * peak_position(*scaled[q][3:6], step)
dev = {q: q * (scaled[q] / profile(p_all) - 1.0) for q in scaled}
limit = (8 * dev[40.0] - 6 * dev[20.0] + dev[10.0]) / 3.0
# remaining extrapolation error is of third order in 1/q
assert np.max(np.abs(limit - first_coefficient(p_all))) < 0.005
assert np.max(np.abs(scaled[40.0] / profile(p_all) - 1)) < 0.03
assert abs(shifts[40.0] + 1.0 / 12.0) < 0.001

print("Hydrogen 1s, q*S and J in atomic units")
print("    p     qS(q=10)  qS(q=20)  qS(q=40)  J(p)")
shown = [0, 1, 2, 4, 6, 7, 8]
for i in shown:
    print(f"{p_all[i]:6.2f}  " + "  ".join(f"{scaled[q][i]:.6f}" for q in scaled)
          + f"  {profile(p_all[i]):.6f}")
print("Coefficient of 1/q in qS/J: extrapolated from exact S, and formula")
for i in shown:
    print(f"{p_all[i]:6.2f}  {limit[i]:9.4f}  {first_coefficient(p_all[i]):9.4f}")
for q in scaled:
    worst = 100 * np.max(np.abs(scaled[q] / profile(p_all) - 1))
    print(f"q={q:.0f}: recoil energy q^2/2 = {q*q/2:.1f} hartree, "
          f"largest |qS/J-1| = {worst:.2f} %")
    print(f"   peak shift of qS from q^2/2 = {shifts[q]:.4f} hartree")
print(f"Limit of peak shift -1/12 = {-1/12:.4f} hartree = "
      f"{-HARTREE_EV/12:.3f} eV")
print(f"Energy loss at q=20, p=-1, 0, 1: {losses[20.0][1]:.1f}, "
      f"{losses[20.0][4]:.1f}, {losses[20.0][7]:.1f} hartree")


# --- plane-wave final states: binding energy kept, final potential dropped ---
def plane_wave_scaled(q, p):
    k = np.sqrt(q * q + 2 * q * p - 1.0)
    return quad(lambda x: 16 * x / (np.pi * (1 + x * x) ** 4),
                abs(k - q), min(k + q, 60.0), epsabs=1e-13, epsrel=1e-11,
                limit=200)[0]


for p in (-1.0, 0.5, 1.0):
    slope = 1000 * (plane_wave_scaled(1000.0, p) / profile(p) - 1)
    assert abs(slope - 3 * p) < 0.03
pw_shift = 40 * peak_position(*[plane_wave_scaled(40.0, x)
                                for x in (-step, 0.0, step)], step)
assert abs(pw_shift - 0.5) < 0.005
print(f"Peak shift with plane-wave final states, q=40: {pw_shift:.3f} hartree")

# --- line integral of the potential: direct volume integral vs spheroidal form ---
tau = 1.5
s, s_w = gauss(0.0, tau, 24)
r, r_w = gauss(0.0, 15.0, 200)
mu, mu_w = gauss(-1.0, 1.0, 60)
S3, R3, M3 = s[:, None, None], r[None, :, None], mu[None, None, :]
d_left = np.sqrt(np.maximum(R3**2 + S3**2 + 2 * R3 * S3 * M3, 0))
d_right = np.sqrt(np.maximum(R3**2 + (tau - S3)**2
                             - 2 * R3 * (tau - S3) * M3, 0))
direct = 2 * np.einsum("i,j,k,ijk->", s_w, r_w * r, mu_w,
                       np.exp(-d_left - d_right))


def rod(xi):
    return np.log((xi + 1) / (xi - 1))


spheroidal = tau**3 / 2 * quad(lambda x: (x * x - 1 / 3) * np.exp(-tau * x)
                               * rod(x), 1, 40, limit=300)[0]
assert abs(direct / spheroidal - 1) < 1e-3
print(f"Potential line term at tau=1.5: direct {direct:.5f}, "
      f"spheroidal {spheroidal:.5f}")
for p in (0.3, 0.7, 2.0):
    # x = 1/xi maps the half line to the unit interval
    part = quad(lambda x: (1 - x * x / 3) * np.log((1 + x) / (1 - x))
                * ((1 - 1j * p * x) ** -4).imag, 0, 1, limit=300)[0]
    closed = -profile(p) * (1.5 * p + 2 * np.arctan(p))
    assert abs(-3 / np.pi * part - closed) < 1e-7

# --- moments of the correction against expectation values ---
moments = [quad(lambda p: p**n * profile(p) * first_coefficient(p),
                -np.inf, np.inf, limit=300)[0] for n in (1, 2, 3)]
# <p_z (H - E0) p_z> evaluated with the gradient of the 1s orbital
third = quad(lambda r: 4 / 3 * np.exp(-2 * r)
             * (0.5 * r * r + 1 - r + 0.5 * r * r), 0, 40)[0]
assert abs(moments[0]) < 1e-7 and abs(moments[1]) < 1e-7
assert abs(moments[2] - third) < 1e-6
print(f"Third moment of first correction, times q: {moments[2]:.5f} a.u.")
print(f"Expectation value <p_z (H-E0) p_z>: {third:.5f} a.u.")

# --- two coupled particles: correlated momentum density and pair term ---
freq_cm, freq_rel = 1.0, 0.6


def poisson(mean, size=2500):
    n = np.arange(size)
    return n, np.exp(-mean + n * np.log(mean) - gammaln(n + 1))


def pair_correlation(q, t):
    n, w_cm = poisson(q * q / (4 * freq_cm))
    m, w_rel = poisson(q * q / (4 * freq_rel))
    parity = 1.0 - 2.0 * (m % 2)
    return (np.sum(w_cm * np.exp(-1j * n * freq_cm * t))
            * np.sum(w_rel * (1 + parity) ** 2 * np.exp(-1j * m * freq_rel * t)))


p2_exact = (freq_cm + freq_rel) / 4
p2_mean_field = 0.5 * np.sqrt((freq_cm**2 + freq_rel**2) / 2)
tau = 2.0
impulse = np.exp(-tau**2 * p2_exact / 2)
mean_field = np.exp(-tau**2 * p2_mean_field / 2)
values = {q: pair_correlation(q, tau / q) * np.exp(0.5j * q * tau) / 2
          for q in (20.0, 40.0)}
errors = {q: abs(values[q] - impulse) for q in values}
assert 1.9 < errors[20.0] / errors[40.0] < 2.1
assert abs(abs(values[40.0]) - impulse) < 1e-3 < abs(mean_field - impulse)
print(f"Two coupled particles, mode frequencies {freq_cm}, {freq_rel} hartree")
print(f"   <p^2> correlated {p2_exact:.4f}, mean field {p2_mean_field:.4f} a.u.")
print(f"   |correlation| at tau=2, q=40: {abs(values[40.0]):.5f}")
print(f"   impulse: correlated {impulse:.5f}, mean field {mean_field:.5f}")
print(f"   error at q=20: {errors[20.0]:.5f}, at q=40: {errors[40.0]:.5f}")
pair_terms = []
for q in (1.0, 4.0):
    m, w_rel = poisson(q * q / (4 * freq_rel), 200)
    pair_terms.append(np.sum(w_rel * (1.0 - 2.0 * (m % 2))))
    print(f"   pair term / same-particle term at t=0, q={q:.0f}: "
          f"{pair_terms[-1]:.2e}")
assert pair_terms[1] < 1e-4 < pair_terms[0]

# --- photon kinematics at fixed scattering angle ---
w1, angle = 800.0, np.deg2rad(150.0)


def transfer(loss):
    w2 = w1 - loss
    return np.sqrt(w1**2 + w2**2 - 2 * w1 * w2 * np.cos(angle)) / C_LIGHT


def p_from_loss(loss):
    return loss / transfer(loss) - transfer(loss) / 2


centre = brentq(p_from_loss, 1.0, 300.0, xtol=1e-11)
loss_one = brentq(lambda x: p_from_loss(x) - 1.0, 1.0, 300.0, xtol=1e-11)
q_c = transfer(centre)
recoil_factor = 1 + (w1 - centre - w1 * np.cos(angle)) / C_LIGHT**2
numeric_slope = (p_from_loss(centre + 0.01) - p_from_loss(centre - 0.01)) / 0.02
assert abs(numeric_slope * q_c / recoil_factor - 1) < 1e-6
compton = w1 - w1 / (1 + w1 * (1 - np.cos(angle)) / C_LIGHT**2)
gap_estimate = centre**2 / (2 * C_LIGHT**2) / recoil_factor
assert abs((centre - compton) / gap_estimate - 1) < 0.05
print(f"Photon {w1:.0f} hartree = {w1*HARTREE_EV/1000:.2f} keV, angle 150 deg")
print(f"   p=0 at loss {centre:.3f} hartree = {centre*HARTREE_EV:.1f} eV, "
      f"q = {q_c:.3f} a.u.")
print(f"   p=1 at loss {loss_one:.3f} hartree")
print(f"   dp/dloss at p=0: {numeric_slope:.5f}, 1/q: {1/q_c:.5f} a.u.")
print(f"   relativistic Compton loss {compton:.3f} hartree, "
      f"difference {centre-compton:.3f}")

print("all assertions hold")
```

Printed output:

```
Hydrogen 1s, q*S and J in atomic units
    p     qS(q=10)  qS(q=20)  qS(q=40)  J(p)
 -2.00  0.006274  0.006526  0.006658  0.006791
 -1.00  0.107238  0.106566  0.106312  0.106103
 -0.50  0.442533  0.438509  0.436540  0.434599
  0.00  0.847595  0.848519  0.848749  0.848826
  0.50  0.427122  0.430804  0.432687  0.434599
  1.00  0.105628  0.105802  0.105935  0.106103
  2.00  0.007326  0.007058  0.006924  0.006791
Coefficient of 1/q in qS/J: extrapolated from exact S, and formula
 -2.00    -0.7847    -0.7857
 -1.00     0.0709     0.0708
 -0.50     0.1773     0.1773
  0.00    -0.0000     0.0000
  0.50    -0.1773    -0.1773
  1.00    -0.0707    -0.0708
  2.00     0.7860     0.7857
q=10: recoil energy q^2/2 = 50.0 hartree, largest |qS/J-1| = 7.89 %
   peak shift of qS from q^2/2 = -0.0829 hartree
q=20: recoil energy q^2/2 = 200.0 hartree, largest |qS/J-1| = 3.94 %
   peak shift of qS from q^2/2 = -0.0831 hartree
q=40: recoil energy q^2/2 = 800.0 hartree, largest |qS/J-1| = 1.97 %
   peak shift of qS from q^2/2 = -0.0831 hartree
Limit of peak shift -1/12 = -0.0833 hartree = -2.268 eV
Energy loss at q=20, p=-1, 0, 1: 180.0, 200.0, 220.0 hartree
Peak shift with plane-wave final states, q=40: 0.501 hartree
Potential line term at tau=1.5: direct 0.89519, spheroidal 0.89519
Third moment of first correction, times q: 0.66667 a.u.
Expectation value <p_z (H-E0) p_z>: 0.66667 a.u.
Two coupled particles, mode frequencies 1.0, 0.6 hartree
   <p^2> correlated 0.4000, mean field 0.4123 a.u.
   |correlation| at tau=2, q=40: 0.44939
   impulse: correlated 0.44933, mean field 0.43840
   error at q=20: 0.01019, at q=40: 0.00509
   pair term / same-particle term at t=0, q=1: 4.35e-01
   pair term / same-particle term at t=0, q=4: 1.62e-06
Photon 800 hartree = 21.77 keV, angle 150 deg
   p=0 at loss 58.998 hartree = 1605.4 eV, q = 10.863 a.u.
   p=1 at loss 69.027 hartree
   dp/dloss at p=0: 0.09909, 1/q: 0.09206 a.u.
   relativistic Compton loss 58.913 hartree, difference 0.086
all assertions hold
```
